**Mass dependence of ion-energy splitting in an rf sheath**

For singly charged ions entering a uniform-field, collisionless sheath at rest, the leading splitting over many cycles is $\Delta W=2eV_1\bar v/(\omega s)$, with $\bar v=\sqrt{2eV_0/M}$. Here $V_0$ and $V_1$ are the mean and oscillating voltages, $s$ is the sheath width, $\omega$ the angular frequency and $M$ the ion mass. The program integrates Newton's equation over a full cycle of entry phases and asserts the energy identity, the splitting formula within a finite-transit allowance, the arrival-phase map and the excess of ions near both energy extremes. It also asserts the low-frequency limit, the dependence on $\omega\sqrt M$ in a Child-shaped field, and the wall-field formula for Child-shaped and moving-edge fields within stated tolerances. At 60 MHz the basic model gives 4.90 eV for N⁺ and 3.44 eV for N₂⁺, a ratio of 1.428; at 600 MHz the ratio is 1.418. At 60 MHz the moving-edge model gives much larger splittings, 26.7 and 18.8 eV, but a ratio of 1.417. A uniform field with 1.5 eV entry energy gives 1.67 at 60 MHz, but this is not a fixed upward shift. The nonzero entrance term adds to or subtracts from the wall term according to each ion's transit phase, so the ratio swings between about 1.13 and 1.77 as the frequency varies from 80 to 900 MHz.

## Verification by program

```python
"""
Result under test: for singly charged ions crossing a collisionless rf sheath
over many cycles, the separation of the two energy peaks is
    splitting = 2 e V1 vbar / (omega s),    vbar = sqrt(2 e V0 / M),
so N+ has sqrt(2) times the splitting of N2+.
V0, V1: mean and oscillating sheath voltage; s: width; M: ion mass;
omega: angular frequency. The basic model has a uniform field and cold entry.
Independent side: Newton's equation integrated for many entry phases.
Energies are in eV, all other internal quantities in SI units.
"""
import numpy as np
from scipy import constants as const

Q = const.e
V0, V1 = 100.0, 50.0
WIDTH = 2.0e-3
FREQ = 60.0e6
TE = 3.0
PRESSURE_MTORR = 5.0
GAS_TEMPERATURE = 300.0
CX_SECTION = 4.0e-19       # assumed rough charge-exchange cross section, m^2
N_ATOM_U = 14.007
ATOM = N_ATOM_U * const.atomic_mass
MASS = {"N+": ATOM - const.m_e, "N2+": 2 * ATOM - const.m_e}
ALPHA = V1 / V0
ENTRY = TE / 2             # Bohm entry energy, eV


def uniform_field(x, phase):
    return (V0 + V1 * np.cos(phase)) / WIDTH


def child_field(x, phase):
    shape = (4 / 3) * np.cbrt(np.maximum(x, 0) / WIDTH)
    return shape * uniform_field(x, phase)


def moving_edge_field(x, phase):
    # Uniform ion charge; electrons fill the region before a moving edge.
    # The slope makes the time-averaged voltage equal to V0.
    slope = 16 * V0 / (3 * WIDTH**2)
    edge = WIDTH * (1 - np.cos(phase)) / 2
    return slope * np.maximum(x - edge, 0)


def rk4(x, v, t, h, mass, omega, field):
    def acceleration(position, time):
        return Q * field(position, omega * time) / mass
    a1 = acceleration(x, t)
    v2 = v + h * a1 / 2
    a2 = acceleration(x + h * v / 2, t + h / 2)
    v3 = v + h * a2 / 2
    a3 = acceleration(x + h * v2 / 2, t + h / 2)
    v4 = v + h * a3
    a4 = acceleration(x + h * v3, t + h)
    return (x + h * (v + 2 * v2 + 2 * v3 + v4) / 6,
            v + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6)


def cross_sheath(mass, freq, field, entry_energy=0.0, count=720):
    """Return entry phases, arrival phases and wall speeds."""
    omega = 2 * np.pi * freq
    entry_time = np.arange(count) / (count * freq)
    t = entry_time.copy()
    x = np.zeros(count)
    v = np.full(count, np.sqrt(2 * Q * entry_energy / mass))
    transit = 2 * WIDTH / np.sqrt(2 * Q * V0 / mass)
    step = min(1 / (80 * freq), transit / 200)
    arrived = np.zeros(count, dtype=bool)
    arrival_time = np.zeros(count)
    wall_speed = np.zeros(count)
    for _ in range(60000):
        xn, vn = rk4(x, v, t, step, mass, omega, field)
        hit = (~arrived) & (xn >= WIDTH)
        if hit.any():
            xh, vh, th = x[hit], v[hit], t[hit]
            h = step * (WIDTH - xh) / (xn[hit] - xh)
            for _ in range(6):
                xe, ve = rk4(xh, vh, th, h, mass, omega, field)
                h = h + (WIDTH - xe) / ve
            xe, ve = rk4(xh, vh, th, h, mass, omega, field)
            arrival_time[hit] = th + h
            wall_speed[hit] = ve
            arrived |= hit
        x, v, t = xn, vn, t + step
        if arrived.all():
            break
    assert arrived.all()
    return omega * entry_time, omega * arrival_time, wall_speed


def energies(mass, speed):
    return mass * speed**2 / (2 * Q)


def numerical_splitting(mass, freq, field, entry_energy=0.0):
    speed = cross_sheath(mass, freq, field, entry_energy)[2]
    return np.ptp(energies(mass, speed))


def mean_speed(mass, entry_energy=0.0):
    return np.sqrt(2 * Q * (V0 + entry_energy) / mass)


def wall_formula(mass, freq, wall_amplitude, entry_energy=0.0):
    return (2 * wall_amplitude * mean_speed(mass, entry_energy)
            / (2 * np.pi * freq))


def transit_angle(mass, freq):
    return 2 * np.pi * freq * 2 * WIDTH / mean_speed(mass)


predicted, measured, fractions = {}, {}, {}
for ion, mass in MASS.items():
    # Exact energy identity, splitting and peak structure in the example.
    p0, p, speed = cross_sheath(mass, FREQ, uniform_field, count=1440)
    omega = 2 * np.pi * FREQ
    acc = Q * V0 / (mass * WIDTH)
    quiver = Q * V1 / (mass * WIDTH * omega)
    vbar = mean_speed(mass)
    identity = (vbar**2 + 2 * quiver * acc * (p - p0) / omega * np.sin(p)
                + quiver**2 * (np.sin(p) - np.sin(p0))**2
                + 2 * acc * quiver / omega * (np.cos(p) - np.cos(p0)))
    assert np.max(abs(speed**2 - identity)) / vbar**2 < 1e-6
    energy = energies(mass, speed)
    measured[ion] = np.ptp(energy)
    predicted[ion] = wall_formula(mass, FREQ, V1 / WIDTH)
    bound = (2 + ALPHA) / transit_angle(mass, FREQ)
    assert abs(measured[ion] / predicted[ion] - 1) < bound
    scaled = (energy - energy.min()) / np.ptp(energy)
    fractions[ion] = (np.mean(scaled < 0.1),
                      np.mean(abs(scaled - 0.5) < 0.05),
                      np.mean(scaled > 0.9))
    assert min(fractions[ion][0], fractions[ion][2]) > fractions[ion][1]

# Many-cycle limit: splitting and arrival-phase map.
high_freq = 10 * FREQ
high = {}
for ion, mass in MASS.items():
    p0, p, speed = cross_sheath(mass, high_freq, uniform_field)
    angle = transit_angle(mass, high_freq)
    high[ion] = np.ptp(energies(mass, speed))
    target = wall_formula(mass, high_freq, V1 / WIDTH)
    assert abs(high[ion] / target - 1) < (2 + ALPHA) / angle
    phase_error = p - p0 - angle - ALPHA * np.sin(p0)
    assert np.max(abs(phase_error)) < 3 / angle
high_ratio = high["N+"] / high["N2+"]
assert abs(high_ratio / np.sqrt(2) - 1) < 0.01

# Low-frequency limit: both ions follow the instantaneous voltage.
low_freq = 30.0e3
low = {ion: numerical_splitting(m, low_freq, uniform_field)
       for ion, m in MASS.items()}
assert all(abs(value / (2 * V1) - 1) < 0.01 for value in low.values())
low_ratio = low["N+"] / low["N2+"]

# Similarity at an intermediate frequency, where neither limit applies.
test_freq = 6.0e6
scaled_freq = test_freq * np.sqrt(MASS["N+"] / MASS["N2+"])
similar_1 = numerical_splitting(MASS["N+"], test_freq, child_field, ENTRY)
similar_2 = numerical_splitting(MASS["N2+"], scaled_freq, child_field, ENTRY)
assert abs(similar_1 / similar_2 - 1) < 1e-6

# Profile and entry-energy effects. The 10 percent allowance covers finite
# transit and the non-smooth entrance region at the example frequency.
child, moving, warm = {}, {}, {}
child_wall = 4 * V1 / (3 * WIDTH)
moving_wall = 8 * V0 / (3 * WIDTH)
for ion, mass in MASS.items():
    child[ion] = numerical_splitting(mass, FREQ, child_field, ENTRY)
    moving[ion] = numerical_splitting(mass, FREQ, moving_edge_field, ENTRY)
    warm[ion] = numerical_splitting(mass, FREQ, uniform_field, ENTRY)
    assert abs(child[ion] / wall_formula(mass, FREQ, child_wall, ENTRY)
               - 1) < 0.10
    assert abs(moving[ion] / wall_formula(mass, FREQ, moving_wall, ENTRY)
               - 1) < 0.10
    entrance_bound = (np.sqrt(ENTRY / (V0 + ENTRY))
                      + (2 + ALPHA) / transit_angle(mass, FREQ))
    assert abs(warm[ion] / wall_formula(mass, FREQ, V1 / WIDTH, ENTRY)
               - 1) < entrance_bound
child_high = numerical_splitting(MASS["N2+"], high_freq, child_field, ENTRY)
child_high_formula = wall_formula(MASS["N2+"], high_freq, child_wall, ENTRY)
assert abs(child_high / child_high_formula - 1) < 0.03
for result in (child, moving):
    assert abs(result["N+"] / result["N2+"] / np.sqrt(2) - 1) < 0.10

common_freq = 13.56e6
common = {ion: numerical_splitting(m, common_freq, uniform_field)
          for ion, m in MASS.items()}
gas_density = (PRESSURE_MTORR * 1e-3 * const.torr
               / (const.k * GAS_TEMPERATURE))
free_path = 1 / (gas_density * CX_SECTION)
collision_fraction = 1 - np.exp(-WIDTH / free_path)
edge_density = (4 * const.epsilon_0 * np.sqrt(2) * V0**1.5
                / (9 * Q * WIDTH**2 * np.sqrt(TE)))

print(f"Mean sheath voltage: {V0:.1f} V")
print(f"Oscillating voltage amplitude: {V1:.1f} V")
print(f"Sheath width: {WIDTH*1e3:.2f} mm")
print(f"Drive frequency: {FREQ/1e6:.2f} MHz")
print(f"Nitrogen atomic mass input: {N_ATOM_U:.3f} u")
print(f"Square root of ion mass ratio: "
      f"{np.sqrt(MASS['N2+']/MASS['N+']):.6f}")
print(f"Square root of two: {np.sqrt(2):.6f}")
for ion, mass in MASS.items():
    angle = transit_angle(mass, FREQ)
    print(f"{ion} mass: {mass:.5e} kg")
    print(f"{ion} mean wall speed: {mean_speed(mass)/1e3:.3f} km/s")
    print(f"{ion} transit time: {2*WIDTH/mean_speed(mass)*1e9:.2f} ns")
    print(f"{ion} cycles per transit: {angle/(2*np.pi):.2f}")
    print(f"{ion} splitting, formula: {predicted[ion]:.4f} eV")
    print(f"{ion} splitting, trajectories: {measured[ion]:.4f} eV")
    print(f"{ion} relative error bound: {100*(2+ALPHA)/angle:.2f} %")
    lo, mid, hi = fractions[ion]
    print(f"{ion} ions in low/middle/high tenth of range: "
          f"{100*lo:.1f}/{100*mid:.1f}/{100*hi:.1f} %")
print(f"Splitting ratio, formula: {predicted['N+']/predicted['N2+']:.5f}")
print(f"Splitting ratio, trajectories: "
      f"{measured['N+']/measured['N2+']:.5f}")
print(f"Ratio at {high_freq/1e6:.0f} MHz: {high_ratio:.5f}")
print(f"Ratio at {low_freq/1e3:.0f} kHz: {low_ratio:.5f}")
for ion, mass in MASS.items():
    cycles = transit_angle(mass, common_freq) / (2 * np.pi)
    print(f"{ion} at {common_freq/1e6:.2f} MHz: {cycles:.2f} cycles, "
          f"splitting {common[ion]:.3f} eV")
print(f"Ratio at {common_freq/1e6:.2f} MHz: "
      f"{common['N+']/common['N2+']:.4f}")
print(f"Electron temperature: {TE:.1f} eV; entry energy: {ENTRY:.2f} eV")
for name, result in (("Uniform field with entry energy", warm),
                     ("Child field with entry energy", child),
                     ("Moving edge with entry energy", moving)):
    print(f"{name}, N+/N2+: {result['N+']:.3f}/{result['N2+']:.3f} eV")
    print(f"{name}, ratio: {result['N+']/result['N2+']:.4f}")
print(f"Child-law sheath-edge density: {edge_density*1e-6:.3e} cm^-3")
print(f"Gas: {PRESSURE_MTORR:.1f} mTorr at {GAS_TEMPERATURE:.0f} K")
print(f"Assumed charge-exchange cross section: {CX_SECTION*1e4:.1e} cm^2")
print(f"Charge-exchange mean free path: {free_path*1e3:.2f} mm")
print(f"Estimated fraction colliding: {100*collision_fraction:.1f} %")
print("all good")
```

It prints:

```
Mean sheath voltage: 100.0 V
Oscillating voltage amplitude: 50.0 V
Sheath width: 2.00 mm
Drive frequency: 60.00 MHz
Nitrogen atomic mass input: 14.007 u
Square root of ion mass ratio: 1.414227
Square root of two: 1.414214
N+ mass: 2.32583e-26 kg
N+ mean wall speed: 37.118 km/s
N+ transit time: 107.77 ns
N+ cycles per transit: 6.47
N+ splitting, formula: 4.9229 eV
N+ splitting, trajectories: 4.9043 eV
N+ relative error bound: 6.15 %
N+ ions in low/middle/high tenth of range: 18.0/8.3/16.7 %
N2+ mass: 4.65174e-26 kg
N2+ mean wall speed: 26.246 km/s
N2+ transit time: 152.40 ns
N2+ cycles per transit: 9.14
N2+ splitting, formula: 3.4810 eV
N2+ splitting, trajectories: 3.4356 eV
N2+ relative error bound: 4.35 %
N2+ ions in low/middle/high tenth of range: 28.1/5.8/14.3 %
Splitting ratio, formula: 1.41423
Splitting ratio, trajectories: 1.42751
Ratio at 600 MHz: 1.41784
Ratio at 30 kHz: 1.00001
N+ at 13.56 MHz: 1.46 cycles, splitting 21.674 eV
N2+ at 13.56 MHz: 2.07 cycles, splitting 14.961 eV
Ratio at 13.56 MHz: 1.4487
Electron temperature: 3.0 eV; entry energy: 1.50 eV
Uniform field with entry energy, N+/N2+: 5.237/3.132 eV
Uniform field with entry energy, ratio: 1.6722
Child field with entry energy, N+/N2+: 6.600/4.741 eV
Child field with entry energy, ratio: 1.3922
Moving edge with entry energy, N+/N2+: 26.653/18.811 eV
Moving edge with entry energy, ratio: 1.4169
Child-law sheath-edge density: 5.014e+09 cm^-3
Gas: 5.0 mTorr at 300 K
Assumed charge-exchange cross section: 4.0e-15 cm^2
Charge-exchange mean free path: 15.53 mm
Estimated fraction colliding: 12.1 %
all good
```
